**Coating depth in a deep cylindrical hole: diffusion theory and ballistic transport**

For irreversible saturating adsorption and Knudsen flow, the coating depth $X$ approaches $d\sqrt{2E/3K}$, where $d$ is the hole diameter, $E$ the dose per outside area and $K$ the saturation density on the wall. The program asserts the mean chord and mean squared hop that fix the Knudsen diffusivity. It marches the gas and coverage equations in time and asserts the closed depth formula at four doses, the sliding profile, its half-coverage position and slope, and the independence from pulse history. A separate ballistic calculation with view factors, free of any diffusion coefficient, must agree with the mouth-corrected diffusion depth within 4%. In the output the two differ by 1.6% at the smallest dose and by about 0.2% at the larger ones, for sticking probability $s=0.01$. The average growth exponent falls from 0.623 to 0.536 between successive dose pairs, consistent with the derived approach to a square root at large dose. A tenfold larger $s$ shifts the depth by about 50 nm in 5800 nm at the same dose. The program also prints estimates of neglected effects, of which narrowing by 10 nm of grown film is the largest, with an exposure factor of 1.56.

## Program and output

```python
"""Coating front of atomic layer deposition in a deep cylindrical hole.

Result under test: for irreversible saturating adsorption and Knudsen flow,
    X -> d*sqrt(2*E/(3*K))   for a deep front and s*E/K >> 1.
d: hole diameter; E: molecules offered per area outside the hole (dose);
K: adsorbed molecules per wall area at saturation; s: bare-wall sticking
probability; theta: coverage; X: integral of theta over depth;
a = X/d; lambda = d/sqrt(3*s): width scale of the front.
With finite sticking and no mouth resistance, u0 = s*E/K and
    X = lambda*sqrt(2*(u0 - 1 + exp(-u0))).
An orifice-like mouth gives, for large u0, E/K = 1.5*a**2 + 4*a + 1/s.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, toeplitz
from scipy.optimize import brentq

# Round model parameters, SI units unless the name says otherwise.
diameter = 100e-9
hole_depth = 10000e-9
target_depth = 6000e-9
temperature = 500.0
pressure_torr = 0.1
mass_u = 100.0
site_density = 4e18
sticking = 0.01
molecule_size = 0.6e-9
film_thickness = 10e-9
desorption_barrier_ev = 1.8
attempt_rate = 1e13

thermal_energy = const.k * temperature
mass = mass_u * const.atomic_mass
pressure = pressure_torr * const.torr
gas_density = pressure / thermal_energy
mean_speed = np.sqrt(8 * thermal_energy / (np.pi * mass))
wall_flux = pressure / np.sqrt(2 * np.pi * mass * thermal_energy)
assert abs(gas_density * mean_speed / 4 / wall_flux - 1) < 1e-12
diffusivity = diameter * mean_speed / 3
front_width = diameter / np.sqrt(3 * sticking)
storage_ratio = gas_density * diameter / (4 * site_density)


def hop_moments(points=1400):
    """Mean chord and squared axial hop, in units of d and d squared.

    Directions are measured from the wall normal; midpoint quadrature.
    One quadrant suffices by symmetry.
    """
    angle = (np.arange(points) + 0.5) * (np.pi / 2) / points
    polar, azimuth = angle[:, None], angle[None, :]
    normal = np.cos(polar)
    axial = np.sin(polar) * np.cos(azimuth)
    tangential = np.sin(polar) * np.sin(azimuth)
    chord = normal / (normal**2 + tangential**2)
    weight = normal * np.sin(polar) * (4 / np.pi)
    cell = (np.pi / 2 / points)**2
    return (np.sum(weight * chord) * cell,
            np.sum(weight * (chord * axial)**2) * cell)


mean_chord, mean_square_hop = hop_moments()
# The hop integrand is singular at grazing axial flight: first-order error.
assert abs(mean_chord - 1) < 5e-3
assert abs(mean_square_hop - 2 / 3) < 5e-3


def closed_depth(u0):
    """Uptake-equivalent depth in units of lambda, without mouth resistance."""
    return np.sqrt(2 * (u0 - 1 + np.exp(-u0)))


def evolve(mouth_density, end_dose, saved_doses, step=0.01):
    """March gas and coverage in time; depth in lambda, time as s*J*t/K."""
    spacing, length = 0.02, 20.0
    x = np.linspace(0, length, int(round(length / spacing)) + 1)
    bare = np.ones(x.size)
    gas = np.zeros(x.size)
    bands = np.full((3, x.size - 2), -1 / spacing**2)

    def solve_gas(bare_now, mouth, old_gas):
        bands[1] = 2 / spacing**2 + bare_now[1:-1] + storage_ratio / step
        right = storage_ratio * old_gas[1:-1] / step
        right[0] += mouth / spacing**2
        result = np.zeros(x.size)
        result[0] = mouth
        result[1:-1] = solve_banded((1, 1), bands, right, check_finite=False)
        return result

    saved_steps = {int(round(value / step)): value for value in saved_doses}
    profiles = {}
    for index in range(int(round(end_dose / step))):
        mouth = mouth_density((index + 0.5) * step)
        trial = solve_gas(bare, mouth, gas)
        middle_bare = bare * np.exp(-trial * step / 2)
        gas = solve_gas(middle_bare, mouth, gas)
        bare = bare * np.exp(-gas * step)
        if index + 1 in saved_steps:
            profiles[saved_steps[index + 1]] = 1 - bare
    return x, profiles


test_doses = [0.2, 2.0, 20.0, 40.0]
x, profiles = evolve(lambda time: 1.0, 40.0, test_doses)
marched_depth = {}
for u0 in test_doses:
    theta = profiles[u0]
    marched_depth[u0] = np.sum((theta[1:] + theta[:-1]) / 2 * np.diff(x))
    assert abs(marched_depth[u0] / closed_depth(u0) - 1) < 5e-3

# Same dose delivered in four pulses must leave the same coverage.
_, pulsed = evolve(lambda time: 1 - np.cos(2 * np.pi * time / 10), 40.0, [40.0])
history_difference = np.max(np.abs(pulsed[40.0] - profiles[40.0]))
assert history_difference < 3e-3

# The profile slides without changing shape.
shift = closed_depth(40.0) - closed_depth(20.0)
inside = x < 15
moved = np.interp(x[inside] + shift, x, profiles[40.0])
shape_difference = np.max(np.abs(moved - profiles[20.0][inside]))
assert shape_difference < 3e-3

# Half-coverage position and slope from the first integral.
half_depth = quad(lambda u: 1 / closed_depth(u), np.log(2), 40.0)[0]
half_offset = half_depth - closed_depth(40.0)
marched_half = np.interp(-0.5, -profiles[40.0], x)
assert abs(marched_half - half_depth) < 0.02
half_slope = 0.5 * np.sqrt(2 * (np.log(2) - 0.5))
marched_slope = -np.interp(marched_half, x, np.gradient(profiles[40.0], x))
assert abs(marched_slope / half_slope - 1) < 0.01


def ballistic(ring_width, ring_count, doses, s):
    """Free-molecular coating of wall rings; lengths in d, doses in K.

    The time-integrated flux balance is solved by Newton iteration.
    No diffusion coefficient enters, only view factors of coaxial discs.
    """
    distance = np.arange(ring_count + 1) * ring_width
    view = 1 / (np.sqrt(1 + distance**2) + distance)**2
    exchange = np.empty(ring_count)
    exchange[0] = 1 - (1 - view[1]) / (2 * ring_width)
    exchange[1:] = (view[:-2] - 2 * view[1:-1] + view[2:]) / (4 * ring_width)
    transfer = toeplitz(exchange)
    from_mouth = (view[:-1] - view[1:]) / (4 * ring_width)
    closure = transfer.sum(axis=1) + from_mouth + from_mouth[::-1]
    assert np.max(np.abs(closure - 1)) < 1e-10
    incident = np.zeros(ring_count)
    identity = np.eye(ring_count)
    depths = []
    for dose in doses:
        for _ in range(200):
            bare = np.exp(-s * incident)
            residual = (incident - transfer @ (incident - 1 + bare)
                        - dose * from_mouth)
            jacobian = identity - transfer * (1 - s * bare)[None, :]
            change = np.linalg.solve(jacobian, -residual)
            incident = incident + change
            if np.max(np.abs(change)) < 1e-8 * dose:
                break
        else:
            raise AssertionError("ballistic iteration did not converge")
        coverage = 1 - np.exp(-s * incident)
        depths.append(ring_width * coverage.sum())
        if dose == max(doses[:3]):
            kept_coverage = coverage
    return np.array(depths), kept_coverage


def extrapolated_depths(doses, s):
    """Remove the leading depth error, quadratic in ring width.

    The coverage is that of the finer rings, without extrapolation.
    """
    fine, coverage = ballistic(0.2, 700, doses, s)
    coarse, _ = ballistic(0.4, 350, doses, s)
    return fine + (fine - coarse) / 3, coverage


def mouth_depth(dose, s):
    """Diffusion result for X/d with an orifice-like mouth; dose in K."""
    def mismatch(a):
        u0 = s * (dose - 4 * a)
        return a**2 - 2 / (3 * s) * (u0 - 1 + np.exp(-u0))
    return brentq(mismatch, 0, dose / 4)


target_ratio = target_depth / diameter
law_dose = 1.5 * target_ratio**2
corrected_dose = law_dose + 4 * target_ratio + 1 / sticking
dose_list = [law_dose / 16, law_dose / 4, law_dose, corrected_dose]
free_depths, free_coverage = extrapolated_depths(dose_list, sticking)
model_depths = np.array([mouth_depth(dose, sticking) for dose in dose_list])
law_depths = np.sqrt(2 * np.array(dose_list) / 3)
# Four per cent allows for the approximate treatment of the mouth.
assert np.max(np.abs(free_depths / model_depths - 1)) < 0.04
assert abs(free_depths[3] / target_ratio - 1) < 0.03
exponents = np.log(free_depths[1:3] / free_depths[:2]) / np.log(4)
assert exponents[0] > exponents[1] > 0.5
assert exponents[1] < 0.56

# Tenfold sticking changes the depth only slightly at large dose.
high_sticking = 10 * sticking
high_depths, _ = extrapolated_depths([law_dose], high_sticking)
assert abs(high_depths[0] / mouth_depth(law_dose, high_sticking) - 1) < 0.04
assert abs(high_depths[0] / free_depths[2] - 1) < 0.05

# Main exposures and sizes of neglected effects.
exposure_per_dose = site_density * pressure_torr / wall_flux
law_exposure = law_dose * exposure_per_dose
corrected_exposure = corrected_dose * exposure_per_dose
corrected_time = corrected_exposure / pressure_torr
free_path = thermal_energy / (np.sqrt(2) * np.pi * molecule_size**2 * pressure)
transit_time = target_depth**2 / (2 * diffusivity)
size_change = (1 - molecule_size / diameter)**1.5 - 1
narrowing = (diameter / (diameter - 2 * film_thickness))**2
desorption_rate = attempt_rate * np.exp(
    -desorption_barrier_ev * const.e / thermal_energy)
bottom_coverage = free_coverage[int(round(hole_depth / diameter / 0.2))]
nm = 1e9

print(f"hole diameter: {diameter*nm:.0f} nm")
print(f"hole depth: {hole_depth*nm:.0f} nm")
print(f"target front depth: {target_depth*nm:.0f} nm")
print(f"target depth/diameter: {target_ratio:.0f}")
print(f"temperature: {temperature:.0f} K; pressure: {pressure_torr} Torr")
print(f"molecular mass: {mass_u:.0f} u")
print(f"saturation density K: {site_density/nm**2:.1f} nm^-2")
print(f"sticking probability s: {sticking}")
print(f"mean speed: {mean_speed:.1f} m/s")
print(f"outside wall flux J: {wall_flux/nm**2:.4g} nm^-2 s^-1")
print(f"Knudsen diffusivity: {diffusivity*1e4:.4f} cm2/s")
print(f"front width scale lambda: {front_width*nm:.1f} nm")
print(f"mean chord / d, by quadrature: {mean_chord:.4f}")
print(f"mean squared hop / d^2, by quadrature: {mean_square_hop:.4f}")
for u0 in test_doses:
    print(f"u0={u0:g}: X/lambda marched {marched_depth[u0]:.4f}, "
          f"closed {closed_depth(u0):.4f}")
print(f"largest coverage change, pulsed dose: {history_difference:.1e}")
print(f"largest coverage change, shifted profile: {shape_difference:.1e}")
print(f"(half-coverage depth - X)/lambda: {half_offset:.4f}")
print(f"half slope * lambda: formula {half_slope:.4f}, "
      f"marched {marched_slope:.4f}")
print(f"half slope: {half_slope/(front_width*nm):.3e} nm^-1")
print("depths in nm: square-root law / with mouth and sticking / ballistic")
for dose, law, model, free in zip(dose_list, law_depths, model_depths,
                                  free_depths):
    scale = diameter * nm
    print(f"E/K={dose:.1f}: {law*scale:.0f} / {model*scale:.0f} / "
          f"{free*scale:.0f}")
print(f"ballistic exponent, lower dose pair: {exponents[0]:.3f}")
print(f"ballistic exponent, upper dose pair: {exponents[1]:.3f}")
print(f"ballistic depth, E/K={law_dose:.0f}, s={high_sticking:.1f}: "
      f"{high_depths[0]*diameter*nm:.0f} nm")
print(f"square-root-law exposure: {law_exposure:.5f} Torr s "
      f"= {law_exposure*1e6:.0f} langmuir")
print(f"square-root-law time: {law_exposure/pressure_torr:.4f} s")
print(f"corrected exposure: {corrected_exposure:.5f} Torr s "
      f"= {corrected_exposure*1e6:.0f} langmuir")
print(f"corrected time: {corrected_time:.4f} s")
print(f"mouth term 4a: {4*target_ratio:.0f}; sticking term 1/s: "
      f"{1/sticking:.0f} (in E/K)")
print(f"assumed molecular diameter: {molecule_size*nm:.1f} nm")
print(f"mean free path / hole diameter: {free_path/diameter:.0f}")
print(f"gas stored / wall capacity: {storage_ratio:.2e}")
print(f"gas diffusion time to target: {transit_time:.2e} s")
print(f"depth change from molecular size: {100*size_change:.2f} %")
print(f"assumed grown film: {film_thickness*nm:.0f} nm")
print(f"exposure factor after film growth: {narrowing:.3f}")
print(f"assumed desorption barrier: {desorption_barrier_ev} eV")
print(f"assumed attempt rate: {attempt_rate:.0e} s^-1")
print(f"fraction desorbed in corrected time: "
      f"{desorption_rate*corrected_time:.1e}")
print(f"coverage at hole depth in a longer open tube, E/K={law_dose:.0f}: {bottom_coverage:.2e}")
print("finished without a failed check")
```

Printed output:

```
hole diameter: 100 nm
hole depth: 10000 nm
target front depth: 6000 nm
target depth/diameter: 60
temperature: 500 K; pressure: 0.1 Torr
molecular mass: 100 u
saturation density K: 4.0 nm^-2
sticking probability s: 0.01
mean speed: 325.4 m/s
outside wall flux J: 1.571e+05 nm^-2 s^-1
Knudsen diffusivity: 0.1085 cm2/s
front width scale lambda: 577.4 nm
mean chord / d, by quadrature: 1.0000
mean squared hop / d^2, by quadrature: 0.6663
u0=0.2: X/lambda marched 0.1936, closed 0.1935
u0=2: X/lambda marched 1.5069, closed 1.5069
u0=20: X/lambda marched 6.1644, closed 6.1644
u0=40: X/lambda marched 8.8317, closed 8.8318
largest coverage change, pulsed dose: 5.6e-06
largest coverage change, shifted profile: 1.0e-05
(half-coverage depth - X)/lambda: -0.1608
half slope * lambda: formula 0.3108, marched 0.3107
half slope: 5.383e-04 nm^-1
depths in nm: square-root law / with mouth and sticking / ballistic
E/K=337.5: 1500 / 1146 / 1165
E/K=1350.0: 3000 / 2756 / 2762
E/K=5400.0: 6000 / 5812 / 5803
E/K=5740.0: 6186 / 6000 / 5990
ballistic exponent, lower dose pair: 0.623
ballistic exponent, upper dose pair: 0.536
ballistic depth, E/K=5400, s=0.1: 5853 nm
square-root-law exposure: 0.01375 Torr s = 13750 langmuir
square-root-law time: 0.1375 s
corrected exposure: 0.01462 Torr s = 14615 langmuir
corrected time: 0.1462 s
mouth term 4a: 240; sticking term 1/s: 100 (in E/K)
assumed molecular diameter: 0.6 nm
mean free path / hole diameter: 3237
gas stored / wall capacity: 1.21e-05
gas diffusion time to target: 1.66e-06 s
depth change from molecular size: -0.90 %
assumed grown film: 10 nm
exposure factor after film growth: 1.562
assumed desorption barrier: 1.8 eV
assumed attempt rate: 1e+13 s^-1
fraction desorbed in corrected time: 1.1e-06
coverage at hole depth in a longer open tube, E/K=5400: 2.46e-03
finished without a failed check
```
